# Self-heating of a barrier oxide and its water layer during anodising: a numerical check

```python
# Result under test: anodising heat P = j*V per area, released in a thin oxide and
# removed through a stagnant water layer, gives
#   temperature drop inside the oxide  = P*d/(2*k_ox)   (uniform heating),
#   never more than                      P*d/k_ox       (any heat distribution),
#   rise of the oxide surface over bath = P*L/k_w.
# j current density, V voltage across the oxide, d oxide thickness, L water layer
# thickness, k_ox and k_w thermal conductivities. The metal back is insulated
# unless stated. SI units inside; material values are rough typical ones for
# barrier anodic alumina on aluminium in a dilute aqueous electrolyte.
import numpy as np
from scipy import constants
from scipy.integrate import quad

j, V, d, L = 100.0, 40.0, 50e-9, 100e-6
k_ox, k_w = 1.5, 0.60
heatcap_w, heatcap_metal, metal_thickness = 4.18e6, 2.4e6, 0.5e-3
molar_mass, oxide_density = 0.10196, 3100.0
reaction_enthalpy = -820e3       # J per mol Al2O3, 2Al + 3H2O -> Al2O3 + 3H2
sigma_electrolyte = 1.0          # S/m
interface_resistance = 1e-8      # m2 K/W
expansion, viscosity = 2.1e-4, 1.0e-6   # water: 1/K, m2/s
breakdown_field = 1.0e9          # V/m

P = j * V
drop_uniform = P * d / (2 * k_ox)
drop_bound = P * d / k_ox
rise_water = P * L / k_w

# ---- steady finite-volume solution of the oxide + water stack ----
n = 100
width = np.r_[np.full(n, d / n), np.full(n, L / n)]
cond = np.r_[np.full(n, k_ox), np.full(n, k_w)]
half = width / (2 * cond)


def solve_stack(source, back_conductance=0.0):
    """Cell temperatures above bath and temperature of the oxide-water face."""
    link = 1 / (half[:-1] + half[1:])
    diagonal = np.zeros(2 * n)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 1 / half[-1]
    if back_conductance > 0:
        diagonal[0] += 1 / (1 / back_conductance + half[0])
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    temp = np.linalg.solve(matrix, source)
    flux = (temp[n - 1] - temp[n]) * link[n - 1]
    return temp, temp[n] + flux * half[n]


no_heat = np.zeros(n)
uniform = np.r_[np.full(n, P / n), no_heat]
temp, face = solve_stack(uniform)
drop_numeric, rise_numeric = temp[0] - face, face
assert abs(drop_numeric / drop_uniform - 1) < 1e-3
assert abs(rise_numeric / rise_water - 1) < 1e-5

# heat crowded near the metal: exponential source with a 10 nm decay length
decay = 10e-9
edges = np.linspace(0, d, n + 1)
weights = -np.diff(np.exp(-edges / decay))
weights /= weights.sum()
temp, face = solve_stack(np.r_[P * weights, no_heat])
drop_crowded = temp[0] - face
# x in units of d keeps the quadrature well scaled
norm = quad(lambda x: np.exp(-x * d / decay), 0, 1)[0]
moment = quad(lambda x: (1 - x) * np.exp(-x * d / decay), 0, 1)[0]
mean_distance = d * moment / norm
assert abs(drop_crowded / (P * mean_distance / k_ox) - 1) < 2e-3
assert drop_uniform < drop_crowded < drop_bound < 1e-3

# an equal water layer on the back of the metal
temp, face = solve_stack(uniform, k_w / L)
rise_two_sided = P / (k_w / L + k_w / L)
assert abs(face / rise_two_sided - 1) < 1e-3
assert np.ptp(np.r_[temp[:n], face]) < drop_bound

# Joule heat of the electrolyte inside the water layer
joule_rise = j**2 * L**2 / (2 * sigma_electrolyte * k_w)
joule_source = np.r_[no_heat, np.full(n, j**2 / sigma_electrolyte * L / n)]
temp, face = solve_stack(joule_source)
assert abs(face / joule_rise - 1) < 1e-3

# ---- growth at constant current and the thermal delay ----
faraday = constants.e * constants.N_A
growth_rate = j * molar_mass / (6 * faraday * oxide_density)
growth_time = d / growth_rate
metal_capacity = heatcap_metal * metal_thickness
water_capacity = heatcap_w * L
delay = L / k_w * (metal_capacity + water_capacity / 3)
shortfall = delay / growth_time

# time-dependent check: metal lump plus water cells, power rising linearly
m = 80
dx = L / m
capacity = np.r_[metal_capacity, np.full(m, heatcap_w * dx)]
links = np.r_[2 * k_w / dx, np.full(m - 1, k_w / dx)]
diag = np.zeros(m + 1)
diag[:-1] += links
diag[1:] += links
diag[-1] += 2 * k_w / dx
conduction = np.diag(diag) - np.diag(links, 1) - np.diag(links, -1)
steps = 2000
dt = growth_time / steps
inverse = np.linalg.inv(np.diag(capacity / dt) + conduction)
field_temp = np.zeros(m + 1)
for step in range(1, steps + 1):
    load = capacity / dt * field_temp
    load[0] += P * step / steps
    field_temp = inverse @ load
rise_growing = field_temp[0]
assert abs((1 - rise_growing / rise_water) / shortfall - 1) < 0.01

# ---- sizes of neglected effects and validity ----
# The enthalpy term -dH/6F adds to the heat only if V is the terminal (cell) voltage.
# With V the drop across the oxide, as here, the reaction changes the total heat
# only by -T*dS/6F, about -0.09 V or -1.5 mK of surface rise.
reaction_voltage = -reaction_enthalpy / (6 * faraday)
reaction_rise = j * reaction_voltage * L / k_w
interface_drop = P * interface_resistance
diffusivity_w = k_w / heatcap_w
rayleigh = (constants.g * expansion * rise_water * L**3
            / (viscosity * diffusivity_w))
field = V / d
k_limit = P * d / 1e-3
assert 0.6 < rise_water < 0.75
assert rayleigh < 1 and field < breakdown_field
assert shortfall < 0.1 and reaction_rise < 0.1 * rise_water

print("INPUTS (material values rough)")
print(f"current density                    {j/10:.1f} mA/cm2")
print(f"voltage across oxide               {V:.1f} V")
print(f"oxide thickness                    {d*1e9:.1f} nm")
print(f"water layer thickness              {L*1e6:.1f} um")
print(f"oxide thermal conductivity         {k_ox:.2f} W/(m K)")
print(f"water thermal conductivity         {k_w:.2f} W/(m K)")
print(f"water heat capacity                {heatcap_w/1e6:.2f} J/(cm3 K)")
print(f"metal heat capacity                {heatcap_metal/1e6:.2f} J/(cm3 K)")
print(f"metal sheet thickness              {metal_thickness*1e3:.2f} mm")
print(f"oxide density                      {oxide_density/1e3:.2f} g/cm3")
print(f"oxide molar mass                   {molar_mass*1e3:.2f} g/mol")
print(f"reaction enthalpy per Al2O3        {reaction_enthalpy/1e3:.0f} kJ/mol")
print(f"electrolyte conductivity           {sigma_electrolyte*10:.1f} mS/cm")
print(f"interface thermal resistance       {interface_resistance:.1e} m2 K/W")
print(f"water thermal expansion            {expansion:.1e} 1/K")
print(f"water kinematic viscosity          {viscosity*1e6:.2f} mm2/s")
print(f"breakdown field                    {breakdown_field/1e8:.1f} MV/cm")
print("MAIN RESULTS")
print(f"heat per area                      {P/1e4:.3f} W/cm2")
print(f"heat per oxide volume              {P/d/1e6:.2e} W/cm3")
print(f"oxide drop, uniform heat, formula  {drop_uniform*1e3:.4f} mK")
print(f"oxide drop, uniform heat, solver   {drop_numeric*1e3:.4f} mK")
print(f"mean heat distance, crowded source {mean_distance*1e9:.2f} nm")
print(f"oxide drop, crowded source, solver {drop_crowded*1e3:.4f} mK")
print(f"oxide drop, upper bound            {drop_bound*1e3:.4f} mK")
print(f"oxide conductivity for 1 mK bound  {k_limit:.3f} W/(m K)")
print(f"surface rise over bath, formula    {rise_water:.4f} K")
print(f"surface rise over bath, solver     {rise_numeric:.4f} K")
print(f"ratio surface rise / oxide drop    {rise_water/drop_uniform:.0f}")
print(f"surface rise, 1 mm water layer     {P*1e-3/k_w:.2f} K")
print(f"surface rise, both sides cooled    {rise_two_sided:.4f} K")
print("GROWTH AND DELAY")
print(f"oxide growth rate                  {growth_rate*1e9:.2f} nm/s")
print(f"time to grow the oxide             {growth_time:.2f} s")
print(f"thermal delay                      {delay:.3f} s")
print(f"shortfall from delay               {shortfall*100:.2f} %")
print(f"surface rise at 40 V while growing {rise_growing:.4f} K")
print("NEGLECTED EFFECTS")
print(f"reaction enthalpy as voltage       {reaction_voltage:.2f} V")
print(f"extra rise if V is cell voltage    {reaction_rise:.4f} K")
print(f"surface rise from electrolyte heat {joule_rise*1e3:.4f} mK")
print(f"drop at oxide-water interface      {interface_drop*1e3:.4f} mK")
print(f"Rayleigh number of water layer     {rayleigh:.4f}")
print(f"field in oxide                     {field/1e8:.2f} MV/cm")
print(f"field / breakdown field            {field/breakdown_field:.2f}")
print("success")
```

It prints:

```
INPUTS (material values rough)
current density                    10.0 mA/cm2
voltage across oxide               40.0 V
oxide thickness                    50.0 nm
water layer thickness              100.0 um
oxide thermal conductivity         1.50 W/(m K)
water thermal conductivity         0.60 W/(m K)
water heat capacity                4.18 J/(cm3 K)
metal heat capacity                2.40 J/(cm3 K)
metal sheet thickness              0.50 mm
oxide density                      3.10 g/cm3
oxide molar mass                   101.96 g/mol
reaction enthalpy per Al2O3        -820 kJ/mol
electrolyte conductivity           10.0 mS/cm
interface thermal resistance       1.0e-08 m2 K/W
water thermal expansion            2.1e-04 1/K
water kinematic viscosity          1.00 mm2/s
breakdown field                    10.0 MV/cm
MAIN RESULTS
heat per area                      0.400 W/cm2
heat per oxide volume              8.00e+04 W/cm3
oxide drop, uniform heat, formula  0.0667 mK
oxide drop, uniform heat, solver   0.0667 mK
mean heat distance, crowded source 40.34 nm
oxide drop, crowded source, solver 0.1076 mK
oxide drop, upper bound            0.1333 mK
oxide conductivity for 1 mK bound  0.200 W/(m K)
surface rise over bath, formula    0.6667 K
surface rise over bath, solver     0.6667 K
ratio surface rise / oxide drop    10000
surface rise, 1 mm water layer     6.67 K
surface rise, both sides cooled    0.3333 K
GROWTH AND DELAY
oxide growth rate                  5.68 nm/s
time to grow the oxide             8.80 s
thermal delay                      0.223 s
shortfall from delay               2.54 %
surface rise at 40 V while growing 0.6498 K
NEGLECTED EFFECTS
reaction enthalpy as voltage       1.42 V
extra rise if V is cell voltage    0.0236 K
surface rise from electrolyte heat 0.0833 mK
drop at oxide-water interface      0.0400 mK
Rayleigh number of water layer     0.0096
field in oxide                     8.00 MV/cm
field / breakdown field            0.80
success
```
